# Finite-Time Runaway of Oxide Breakdown Current and Its Series-Resistance Limit, part 2

The problem is how long the current $I$ through one breakdown spot in a gate oxide takes to grow from $I_0$ to a failure current $I_f$. Tunnelling through the undamaged oxide has been subtracted from $I$. At constant spot voltage and temperature the assumed law is

$$\frac{dI}{dt}=kI^p,\qquad p>1, \tag{1}$$

with constant $k$. The time to failure $t_f$ and the runaway time $t_*$, at which $I$ would diverge, are then

$$t_f=\frac{I_0^{1-p}-I_f^{1-p}}{(p-1)k}, \tag{2}$$

$$t_*=\frac{I_0^{1-p}}{(p-1)k}. \tag{3}$$

These are called the bare values. The remaining time follows from the current and its slope:

$$t_*-t=\frac{I}{(p-1)\,dI/dt}. \tag{8}$$

Now let a fixed supply voltage $V$ act on the spot through a series resistance $R$. The damage variable $S$ is the current the spot would carry with the full $V$ across it. The spot current varies as the power $m\ge1$ of the spot voltage ($m=1$ is ohmic), and $\gamma\ge0$ describes slower growth at reduced spot voltage with the current held fixed:

$$I=S\left(\frac{V-IR}{V}\right)^m=S(1-x)^m,\qquad x=\frac{IR}{V}. \tag{9}$$

$$\frac{dS}{dt}=kI^p e^{-\gamma IR}. \tag{10}$$

For $R>0$ the current stays below the ceiling $V/R$, and $S$ is finite at every finite time:

$$\frac{dS}{dt}<k\left(\frac VR\right)^p,\qquad
S(t)<S(0)+k\left(\frac VR\right)^pt . \tag{11}$$

For $I_f<V/R$ the failure time is

$$t_f=\int_{I_0}^{I_f}\frac{(1-x)^{-m-1}(1-x+mx)\,e^{\gamma IR}}{kI^p}\,dI . \tag{12}$$

The example has $I_0=1$ µA, $I_f=100$ µA, $p=1.5$ and a growth rate of 1 nA/s at 1 µA, so $k=10^{-3}$ in units of µA and s. The bare values are $t_f=1800$ s and $t_*=2000$ s. The circuit has $V=2.8$ V, $R=1$ kΩ ($10^{-3}$ V/µA) and $\gamma=8$ V$^{-1}$, with a ceiling of 2800 µA. With this resistance, (12) gives $t_f=1988$ s for $m=1$ and 2045 s for $m=4$, which are 10 % and 14 % above the bare value.

### What replaces the divergence

Take $m=1$ and $\gamma=0$. Equation (9) then reads $I=S(1-IR/V)$, so that $I=S/(1+SR/V)$ and

$$1-\frac{IR}{V}=\frac{1}{1+SR/V}.$$

Once $I$ is close to $V/R$, (10) gives the nearly constant rate $dS/dt\approx k(V/R)^p$. At late times, when the time taken to come close to the ceiling is a small part of $t$, this means $S\approx k(V/R)^pt$, and the relative distance from the ceiling becomes

$$1-\frac{IR}{V}\approx\frac{V}{RS}\approx\frac{(V/R)^{1-p}}{kt}.$$

The current approaches its ceiling as $1/t$. In the example it is 2797 µA at 20 000 s, ten times the bare runaway time.

With $\gamma=8$ V$^{-1}$ the current at the same time is 921 µA. The resistance then takes 0.92 V from the spot, and the factor $e^{-\gamma IR}$ is about $6\times10^{-4}$. Growth has become slow but has not stopped. These late currents illustrate equations (9) and (10) without heating. They are not forecasts for a device. With the heating estimate and parameters of the next section, the spot at 921 µA would be about 865 K hotter. For $\gamma=0$ the temperature rise would pass through 980 K at 1400 µA, where the spot power is largest, and fall again near the ceiling, where little voltage is left across the spot. Both figures hold the thermal conductivity fixed at its 400 K value. The conductivity of bulk silicon falls to about a third of that value at 1000 K. With this decrease included, a spot power of about 1 mW already reaches the melting point of silicon, and both cases lie beyond it.

### Self-heating

A rough estimate places all the spot power $P$ on a disc of radius $a$ at the surface of a half-space with thermal conductivity $\kappa$. No heat crosses the rest of the surface. A point source of power $Q$ on that surface gives the temperature rise $Q/(2\pi\kappa s)$ at distance $s$: the flux density $Q/(2\pi s^2)$ through a hemisphere of area $2\pi s^2$ carries the power $Q$.

Consider the surface flux density

$$q(r)=\frac{P}{2\pi a\sqrt{a^2-r^2}} .$$

Its integral over the disc is $(P/a)\int_0^a r\,dr/\sqrt{a^2-r^2}=P$, as required. To find the temperature at a point a distance $\rho<a$ from the centre, use polar coordinates $(s,\varphi)$ around that point. The area element is $s\,ds\,d\varphi$, and its factor $s$ cancels the $1/s$ of the point source:

$$\Delta T=\frac{1}{2\pi\kappa}\int_0^{\pi}d\varphi\int_{\text{chord}}q\,ds .$$

Here $s$ runs along the whole chord through the point, with both signs, so $\varphi$ covers half a turn. On the chord $r^2=\rho^2+2\rho s\cos\varphi+s^2$. Completing the square gives

$$a^2-r^2=c^2-(s+\rho\cos\varphi)^2,\qquad c^2=a^2-\rho^2\sin^2\varphi .$$

The chord ends where this vanishes. With $w=s+\rho\cos\varphi$, the chord integral is $\int_{-c}^{c}dw/\sqrt{c^2-w^2}=\pi$, whatever the values of $\rho$ and $\varphi$. Hence

$$\Delta T=\frac{1}{2\pi\kappa}\,\frac{P}{2\pi a}\,\pi\cdot\pi=\frac{P}{4\kappa a}. \tag{14}$$

The result does not depend on $\rho$, so this flux does produce a disc of uniform temperature.

Let $T_0$ be the temperature without self-heating, and let growth be thermally activated with energy $E_a$. The rate is then multiplied by

$$\Theta=\exp\left[\frac{E_a}{k_B}\left(\frac1{T_0}-\frac1{T_0+\Delta T}\right)\right],\qquad P=I(V-IR), \tag{15}$$

where $k_B$ is the Boltzmann constant. The integrand of (12) is divided by $\Theta$. Since $\Theta\le e^{E_a/(k_BT_0)}$, the bound (11) is merely multiplied by a constant. Heating of this form cannot restore the singularity when $R>0$.

Take $T_0=400$ K, $\kappa=100$ W/(m K), $a=5$ nm and $E_a=0.4$ eV. For $R=0$ the power at 100 µA is 280 µW, and

$$\Delta T=\frac{2.8\times10^{-4}\ \text{W}}{4\times100\ \text{W/(m K)}\times5\times10^{-9}\ \text{m}}=140\ \text{K}.$$

The growth rate is then about 20 times the value without heating. (With the fall of the bulk conductivity of silicon at higher temperature included, the rise is about 174 K and the factor about 33, while the failure time below shortens by only about 8 s.) At 1 µA the rise is 1.4 K and the factor is 1.04. The failure time with heating alone is 1380 s, or 23 % below the bare value. This assumes that $k$ refers to a spot at 400 K. If the measured 1 nA/s at 1 µA already includes the factor 1.041, then $k$ must be divided by it, and the time becomes $1380.5\times1.0413\approx1438$ s.

Heating also changes the apparent exponent. For $R=0$, $\Delta T\propto I$, so $dT/d\ln I=\Delta T$ with $T=T_0+\Delta T$. Differentiating (15) gives

$$p_{\text{app}}=p+\frac{d\ln\Theta}{d\ln I}=p+\frac{E_a\Delta T}{k_BT^2}=p+\frac{T_0}{T}\ln\Theta .$$

The last form uses $\ln\Theta=E_a\Delta T/(k_BT_0T)$. At 1 µA the added term is 0.04. At 100 µA it is $(400/540)\ln20.26\approx2.2$. In this model, an exponent fitted near failure therefore describes heating as well as the isothermal growth law.

With heating and an ohmic spot behind 1 kΩ together, the failure time is 1452 s, or 19 % below the bare value. For all four combinations quoted (resistance with $m=1$, resistance with $m=4$, heating alone, and heating with resistance at $m=1$), direct integration in time agreed with the integral over current to within one part in $10^6$. That tests the change of variable, not the physical assumptions.

### Background current

Let $I_b$ be a constant tunnelling current through the intact oxide. A gate area of 1 µm² and a current density of 10 A/cm² give $I_b=0.1$ µA. If it is counted as spot current while $k$ is known independently, the predicted runaway time changes by the factor

$$\left(1+\frac{I_b}{I_0}\right)^{-(p-1)}=1.1^{-0.5}=0.953 .$$

The prediction is 1907 s, which is 4.7 % too short. If the remaining time is instead found from the measured current and slope, the sign of the error changes. The slope is unaffected by a constant background, so $I/[(p-1)dI/dt]$ is too large by the factor $1+I_b/I$. At the start this is 10 % too long. The background should be subtracted before either method is used.

### Numerical use

Near $p=1$, the bare expression for $t_f$ subtracts two nearly equal numbers. With $L=\ln(I_f/I_0)$, factor out $I_0^{1-p}$:

$$t_f=\frac{I_0^{1-p}}{k}\,\frac{1-e^{-(p-1)L}}{p-1}.$$

A library function for $e^z-1$ evaluates the numerator without loss of digits. At $p=1$ the second fraction must be replaced by its limit $L$.

For a coefficient that changes in time, use $y=I^{1-p}$. From $dI/dt=k(t)I^p$,

$$\frac{dy}{dt}=(1-p)I^{-p}\frac{dI}{dt}=-(p-1)k(t),$$

and failure occurs when

$$\int_0^{t_f}k(t)\,dt=\frac{I_0^{1-p}-I_f^{1-p}}{p-1}.$$

This form holds if the changes in $k$ do not themselves alter the current of a spot with given damage. A change of bias does alter it, and then a damage variable such as $S$ is needed.

Explicit Euler steps in $I$ are a poor choice near runaway. Each step adds a finite amount $kI^p\Delta t$, so in exact arithmetic the computed current is still finite at $t_*$. For $p=1.5$ it overflows only after $t_*$. For $p$ close to one the current exceeds the floating-point range before $t_*$ (for $p=1.01$ and $\Delta t=0.1$ s, about 50 s before $t_*=10^5$ s). The moment of overflow is therefore not an estimate of $t_*$. It also lags behind the true solution, which curves upward from its tangent. Steps in $y$ have neither fault for constant $k$. With resistance or heating, (12) is best integrated over $u=\ln I$, with $dI=I\,du$. Tabulating the time at intermediate currents then gives $I(t)$ by interpolation.

### Relation to real gate oxides

The example is modelled on progressive breakdown of a 2 nm SiO$_2$ film under accelerated stress. Its parameters are round values chosen for illustration and are not measured data. The condition $p>1$ is itself an assumption, neither derived from a mechanism nor fitted. If a device grows exponentially or more slowly at fixed spot voltage and temperature, law (1) and its finite-time runaway do not apply. At the failure current the spot conductance is 36 µS, less than half the conductance quantum $2e^2/h=77.5$ µS, so the ohmic case $m=1$ is an idealisation. The ratio of bias to thickness is 14 MV/cm, far above normal operating fields. The oxide field itself is lower, because part of the bias falls in the silicon and the gate. Growth rates vary by orders of magnitude with voltage, and $t_f$ varies as $1/k$, so the 30 minutes cannot be transferred to operating conditions. Real spots break the assumptions of constant voltage and temperature. For the parameters used here, these effects move the failure time by between $-23$ % and $+14$ %. This range holds only with the diffusive estimate (14) and is not a bound. Heat flow into the gate lowers the temperature rise: halving it changes $-23$ % to $-14$ %. The opposite error can be much larger, because the radius of 5 nm is well below the phonon mean free path $\Lambda$ in silicon. A rough ballistic correction multiplies $\Delta T$ by $1+8\Lambda/(3\pi a)$, about 8 for $\Lambda=40$ nm. The failure time with heating alone then falls by roughly 50 to 65 %. Random steps in growth, and changes of $p$ or $m$ as the spot grows, have not been sized.

For a lifetime estimate, $t_f$ at the actual failure current is the appropriate quantity. Using $t_*$ in its place overstates the bare lifetime by 11 % in the example, since $2000/1800=1.11$. Even $t_f$ is not a conservative estimate when self-heating outweighs series resistance, as it does for the numbers above. The numerical output below lists the inputs and results.

## Computed results

```
growth exponent p = 1.50
growth rate at 1 uA = 1.00 nA/s
initial current = 1.00 uA
failure current = 100.0 uA
bias = 2.80 V, oxide thickness = 2.0 nm
bias/thickness = 14.0 MV/cm
runaway time = 2000.0 s = 33.33 min
time to failure current = 1800.0 s = 30.00 min
same initial rate, exponential growth: 4605.2 s
current at 500 s = 1.778 uA
current at 1000 s = 4.000 uA
current at 1500 s = 16.000 uA
current at 1800 s = 100.000 uA
I0 = 0.5 uA: runaway 2828.4 s, failure 2628.4 s
I0 = 1.0 uA: runaway 2000.0 s, failure 1800.0 s
I0 = 2.0 uA: runaway 1414.2 s, failure 1214.2 s
I0 = 4.0 uA: runaway 1000.0 s, failure 800.0 s
d ln(runaway time)/d ln I0 = -0.500
d ln(failure time)/d ln I0 = -0.5556
doubling 1 takes 585.8 s
doubling 2 takes 414.2 s
doubling 3 takes 292.9 s
ratio of successive doubling times = 0.7071
at 1200 s: current = 6.250 uA
at 1200 s: slope = 15.625 nA/s
remaining time from these = 800.0 s
series resistance = 1.00 kOhm
residual voltage acceleration = 8.0 1/V
series voltage drop at failure = 0.100 V
current ceiling V/R = 2800.0 uA
temperature = 400 K, activation = 0.40 eV
thermal conductivity = 100 W/(m K)
spot radius = 5.0 nm
heating at 1 uA, no R: 1.40 K, rate factor 1.041
heating at 100 uA, no R: 140.00 K, rate factor 20.259
failure time, R, ohmic spot m=1: 1987.5 s (+10.4 %)
failure time, R, nonlinear spot m=4: 2044.9 s (+13.6 %)
failure time, self-heating only: 1380.5 s (-23.3 %)
failure time, R (m=1) and self-heating: 1451.5 s (-19.4 %)
current at 20000 s, R, gamma=0: 2797.0 uA
current at 20000 s, R, gamma=8/V: 920.7 uA
gate area = 1.0 um2
tunnel current density = 10.0 A/cm2
background tunnel current = 0.100 uA
runaway time if background is counted in I0 = 1906.9 s (-4.7 %)
```
